# Velocity Saturation from Momentum and Energy Balance with Optical-Phonon Scattering: verification in Python

```python
"""Velocity saturation from momentum and energy balance.

Result under test: carriers with a displaced Maxwellian (temperature T, drift v)
that scatter from optical phonons of energy w, with a coupling independent of
momentum transfer, have v -> sqrt((3 w / 4 m) tanh(w / 2 T_L)) at high field.

Scaled units inside the functions: energy w, mass m, time 1/W, where W is the
coupling rate; velocity unit sqrt(w/m), force unit sqrt(m w) W. k_B = 1.
T: carrier temperature, T_L: lattice temperature, z = w/(2T), z_l = w/(2T_L),
n: Bose occupation of the phonons, force: charge times field.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve
from scipy.special import kv

MU, MU_WEIGHT = np.polynomial.legendre.leggauss(40)
NODE, NODE_WEIGHT = np.polynomial.legendre.leggauss(160)


def occupation(z_l):
    return 1.0 / np.expm1(2.0 * z_l)


def displaced_losses(drift, temp, n):
    """Momentum and energy loss rates by quadrature over a displaced Maxwellian."""
    root2 = np.sqrt(2.0)
    low = 0.5 * root2 * (NODE + 1.0)
    s_max = drift + 12.0 * np.sqrt(temp)
    s = 0.5 * s_max * (NODE + 1.0)          # speed^2 = 2 + s^2 above threshold
    high = np.sqrt(2.0 + s**2)
    speed = np.concatenate([low, high])
    weight = np.concatenate([0.5 * root2 * NODE_WEIGHT,
                             0.5 * s_max * NODE_WEIGHT * s / high])
    emission = (n + 1.0) * np.concatenate([np.zeros_like(low), s / root2])
    absorption = n * np.sqrt(0.5 * speed**2 + 1.0)
    exponent = (speed[:, None]**2 + drift**2
                - 2.0 * drift * speed[:, None] * MU[None, :]) / (2.0 * temp)
    gauss = np.exp(-exponent)
    density = 2.0 * np.pi * speed**2 * weight / (2.0 * np.pi * temp)**1.5
    momentum = np.sum(density * speed * (emission + absorption)
                      * (gauss @ (MU_WEIGHT * MU)))
    energy = np.sum(density * (emission - absorption) * (gauss @ MU_WEIGHT))
    return momentum, energy


def bessel_rates(z, z_l):
    """Closed forms: energy loss P and momentum relaxation rate 1/tau_m."""
    d = z_l - z
    loss = np.sqrt(2.0 * z / np.pi) * kv(1, z) * np.sinh(d) / np.sinh(z_l)
    rate = (2.0 / 3.0) * np.sqrt(2.0 / np.pi) * z**1.5 * (
        kv(2, z) * np.cosh(d) + kv(1, z) * np.sinh(d)) / np.sinh(z_l)
    return loss, rate


def balance_curve(z, z_l):
    loss, rate = bessel_rates(z, z_l)
    return np.sqrt(loss / rate), np.sqrt(loss * rate)


def solve_balance(force, z_l):
    z = brentq(lambda q: balance_curve(q, z_l)[1] - force,
               1e-6, z_l * (1.0 - 1e-12), xtol=1e-13)
    return balance_curve(z, z_l)[0], 0.5 / z


def saturation(z_l):
    return np.sqrt(0.75 * np.tanh(z_l))


def monte_carlo(force, z_l, start_temp, burn, sample, rng, count=15000):
    """Drift velocity without carrier-carrier collisions, exact free flights."""
    n = occupation(z_l)
    total_rate = (2.0 * n + 1.0) * np.sqrt(25.0 * start_temp + 1.0)
    v_par = rng.normal(0.0, np.sqrt(start_temp), count)
    perp2 = rng.exponential(2.0 * start_temp, count)
    burn_steps, sample_steps = int(burn * total_rate), int(sample * total_rate)
    total = 0.0
    for step in range(burn_steps + sample_steps):
        v_par = v_par + force * rng.exponential(1.0 / total_rate, count)
        if step >= burn_steps:
            total += v_par.mean()
        energy = 0.5 * (v_par**2 + perp2)
        absorb = n * np.sqrt(energy + 1.0)
        emit = (n + 1.0) * np.sqrt(np.maximum(energy - 1.0, 0.0))
        draw = rng.random(count) * total_rate
        absorbed = draw < absorb
        scattered = draw < absorb + emit
        new_energy = np.where(absorbed, energy + 1.0, energy - 1.0)
        speed2 = 2.0 * np.maximum(new_energy, 0.0)
        cosine = 2.0 * rng.random(count) - 1.0
        v_par = np.where(scattered, np.sqrt(speed2) * cosine, v_par)
        perp2 = np.where(scattered, speed2 * (1.0 - cosine**2), perp2)
    return total / sample_steps


# Closed-form losses and velocity against quadrature of the definitions.
for z_l in (0.4, 0.75, 2.0):
    n = occupation(z_l)
    for ratio in (1.5, 4.0, 20.0):
        z = z_l / ratio
        loss, rate = bessel_rates(z, z_l)
        small = 1e-3
        momentum, _ = displaced_losses(small, 0.5 / z, n)
        _, energy = displaced_losses(0.0, 0.5 / z, n)
        assert abs(energy / loss - 1.0) < 1e-5
        assert abs(momentum / small / rate - 1.0) < 1e-5
        v2 = 1.5 / (z * (kv(2, z) / kv(1, z) / np.tanh(z_l - z) + 1.0))
        assert abs(v2 / (energy * small / momentum) - 1.0) < 2e-5

    # Saturation from the full balances, with no expansion in the drift.
    def mismatch(v, temp=2000.0, n=n):
        momentum, energy = displaced_losses(v, temp, n)
        return v * momentum - energy
    assert abs(brentq(mismatch, 1e-3, 3.0) / saturation(z_l) - 1.0) < 1e-3

    # In the lowest-order model, velocity and field rise with carrier temperature.
    z_grid = z_l / np.geomspace(1.001, 1000.0, 600)
    v_grid, f_grid = balance_curve(z_grid, z_l)
    assert np.all(np.diff(v_grid) > 0.0) and np.all(np.diff(f_grid) > 0.0)

    # Inverse-square approach to saturation in the lowest-order model.
    v, f = balance_curve(1e-4, z_l)
    coefficient = 2.0 / (3.0 * np.pi) * (1.0 + 2.0 / np.sinh(z_l)**2)
    assert abs((1.0 - v / saturation(z_l)) * f**2 / coefficient - 1.0) < 0.01

# High-temperature exponents of the two relaxation times, from quadrature.
n = occupation(0.75)
times = []
for temp in (1000.0, 4000.0):
    momentum, _ = displaced_losses(1e-2, temp, n)
    _, energy = displaced_losses(0.0, temp, n)
    times.append((1e-2 / momentum, 1.5 * (temp - 1.0 / 1.5) / energy))
exponents = np.log(np.array(times[1]) / np.array(times[0])) / np.log(4.0)
assert np.allclose(exponents, [-0.5, 0.5], atol=0.01)


# General power laws: solve the two balances and measure the high-field slope.
def power_law_state(log_f, a, b):
    """Return log(T/T_L) and log velocity for tau_m ~ T^-a, tau_e ~ T^b."""
    def residual(log_t):
        return 2.0 * log_f - a * log_t - np.log(np.expm1(log_t)) + b * log_t
    log_t = brentq(residual, 1e-12, 80.0)
    return log_t, log_f - a * log_t


slopes = []
for a, b in ((0.5, 0.5), (0.5, -0.5), (1.0, 0.5)):
    f1, f2 = np.log(1e4), np.log(1e5)
    slope = (power_law_state(f2, a, b)[1] - power_law_state(f1, a, b)[1]) / (f2 - f1)
    assert abs(slope - (1.0 - a - b) / (1.0 + a - b)) < 1e-3
    slopes.append((a, b, slope))
states = [power_law_state(x, 1.0, 0.5) for x in np.linspace(-1.0, 3.0, 401)]
peak_ratio = np.exp(max(states, key=lambda item: item[1])[0])
assert abs(peak_ratio - 1.5 / 0.5) < 0.06

# Worked example: round model parameters and unit conversions.
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
time_fs = const.physical_constants["atomic unit of time"][0] * 1e15
mass, phonon_ev, lattice_ev, coupling_ev = 0.4, 0.06, 0.04, 0.012
w_au, coupling_au = phonon_ev / hartree, coupling_ev / hartree
v_unit = np.sqrt(w_au / mass) * bohr / time_fs                   # angstrom/fs
f_unit = np.sqrt(mass * w_au) * coupling_au * hartree / bohr     # eV/angstrom
t_unit = time_fs / coupling_au                                   # fs
z_l = phonon_ev / (2.0 * lattice_ev)
n = occupation(z_l)
v_s = saturation(z_l)
tau_low = 1.0 / bessel_rates(z_l, z_l)[1]
f_cross = v_s / tau_low
z90 = brentq(lambda q: balance_curve(q, z_l)[0] - 0.9 * v_s, 1e-6, 0.999 * z_l)
f90 = balance_curve(z90, z_l)[1]
rng = np.random.default_rng(12345)

# Collision-free-between-carriers limit at very high field.
force_high = 12.0
temp_high = solve_balance(force_high, z_l)[1]
v_mc_high = monte_carlo(force_high, z_l, temp_high, 30.0, 30.0, rng)
v_boltzmann = np.sqrt(8.0 / (3.0 * np.pi) * np.tanh(z_l))
assert abs(v_mc_high / v_boltzmann - 1.0) < 0.025  # sampling and finite field

rows = []
for force_ev in (0.0005, 0.001, 0.002, 0.004):
    force = force_ev / f_unit
    v_lin, temp = solve_balance(force, z_l)

    def full_balance(x, force=force):
        momentum, energy = displaced_losses(x[0], x[1], n)
        return [momentum - force, energy - force * x[0]]
    answer, _, flag, _ = fsolve(full_balance, [v_lin, temp], full_output=True)
    assert flag == 1
    assert abs(answer[0] / v_lin - 1.0) < 0.05  # measured drift truncation
    v_mc = monte_carlo(force, z_l, temp, 25.0, 25.0, rng)
    rows.append((force_ev, temp * phonon_ev, v_lin * v_unit,
                 answer[0] * v_unit, v_mc * v_unit))

print(f"effective mass: {mass:.2f} electron masses")
print(f"phonon energy w: {phonon_ev:.3f} eV")
print(f"lattice temperature k_B T_L: {lattice_ev:.3f} eV")
print(f"coupling hbar W: {coupling_ev:.3f} eV")
print(f"coupling time 1/W: {t_unit:.2f} fs")
print(f"z_L = w/(2 k_B T_L): {z_l:.4f} (no unit)")
print(f"phonon occupation N: {n:.4f} (no unit)")
print(f"tanh(z_L): {np.tanh(z_l):.4f} (no unit)")
print(f"velocity unit sqrt(w/m): {v_unit:.4f} angstrom/fs")
print(f"force unit sqrt(m w) W: {f_unit:.6f} eV/angstrom")
print(f"low-field momentum relaxation time: {tau_low * t_unit:.2f} fs")
print(f"saturation velocity v_s: {v_s * v_unit:.4f} angstrom/fs")
print(f"saturation velocity v_s: {v_s * v_unit * 1e7:.3e} cm/s")
print(f"ohmic crossing force eF: {f_cross * f_unit:.6f} eV/angstrom")
print(f"force eF at 0.9 v_s: {f90 * f_unit:.6f} eV/angstrom")
print(f"field F at 0.9 v_s: {f90 * f_unit * 1e5:.1f} kV/cm")
print(f"carrier k_B T at 0.9 v_s: {0.5 / z90 * phonon_ev:.4f} eV")
cold_ev = 0.025
v_cold = saturation(phonon_ev / (2.0 * cold_ev)) * v_unit
print(f"v_s at k_B T_L = {cold_ev:.3f} eV: {v_cold:.4f} angstrom/fs")
print("tau_m, tau_e high-T exponents: "
      f"{exponents[0]:.4f}, {exponents[1]:.4f} (no unit)")
for a, b, slope in slopes:
    print(f"slope d ln v/d ln F for a={a:.1f}, b={b:.1f}: {slope:.4f} (no unit)")
print(f"peak T/T_L for a=1.0, b=0.5: {peak_ratio:.2f} (no unit)")
print("Table: eF in eV/angstrom; k_B T in eV; v in angstrom/fs")
print("eF, k_B T (lowest order), v lowest order, v full balance, v Monte Carlo")
for row in rows:
    print(f"{row[0]:.4f}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}  {row[4]:.3f}")
print(f"very high test force eF: {force_high * f_unit:.5f} eV/angstrom")
print(f"Monte Carlo v at that force: {v_mc_high * v_unit:.3f} angstrom/fs")
print(f"Boltzmann high-field limit of v: {v_boltzmann * v_unit:.4f} angstrom/fs")
print(f"Boltzmann limit / v_s: {v_boltzmann / v_s:.4f} (no unit)")
print("OK")
```

Output:

```
effective mass: 0.40 electron masses
phonon energy w: 0.060 eV
lattice temperature k_B T_L: 0.040 eV
coupling hbar W: 0.012 eV
coupling time 1/W: 54.85 fs
z_L = w/(2 k_B T_L): 0.7500 (no unit)
phonon occupation N: 0.2872 (no unit)
tanh(z_L): 0.6351 (no unit)
velocity unit sqrt(w/m): 1.6243 angstrom/fs
force unit sqrt(m w) W: 0.000673 eV/angstrom
low-field momentum relaxation time: 41.54 fs
saturation velocity v_s: 1.1210 angstrom/fs
saturation velocity v_s: 1.121e+07 cm/s
ohmic crossing force eF: 0.000614 eV/angstrom
force eF at 0.9 v_s: 0.001786 eV/angstrom
field F at 0.9 v_s: 178.6 kV/cm
carrier k_B T at 0.9 v_s: 0.2156 eV
v_s at k_B T_L = 0.025 eV: 1.2843 angstrom/fs
tau_m, tau_e high-T exponents: -0.5001, 0.4999 (no unit)
slope d ln v/d ln F for a=0.5, b=0.5: 0.0000 (no unit)
slope d ln v/d ln F for a=0.5, b=-0.5: 0.5000 (no unit)
slope d ln v/d ln F for a=1.0, b=0.5: -0.3333 (no unit)
peak T/T_L for a=1.0, b=0.5: 3.00 (no unit)
Table: eF in eV/angstrom; k_B T in eV; v in angstrom/fs
eF, k_B T (lowest order), v lowest order, v full balance, v Monte Carlo
0.0005  0.0604  0.6394  0.6478  0.733
0.0010  0.1040  0.8707  0.8793  0.948
0.0020  0.2560  1.0279  1.0320  1.101
0.0040  0.8499  1.0948  1.0961  1.168
very high test force eF: 0.00808 eV/angstrom
Monte Carlo v at that force: 1.188 angstrom/fs
Boltzmann high-field limit of v: 1.1926 angstrom/fs
Boltzmann limit / v_s: 1.0638 (no unit)
OK
```
